**Kink density needed for band bending on n-type GaAs(001)-2x4**

The program tests N_s = √[2ε(V − P/n)N_D]/e, where N_s is the surface electron density, V the band bending as an energy, N_D the donor density, ε the permittivity, e the elementary charge, and P and n the pressure and density of the bulk electron gas. If each kink holds at most one electron and no other surface defect holds charge, N_s is also the minimum kink density. For N_D = 1×10¹⁹ cm⁻³ and V = 0.7 eV, the plain depletion estimate is 9.99×10¹² cm⁻², and electron pressure lowers it to 9.21×10¹² cm⁻². The program asserts that the formula agrees with a semiclassical Poisson solution within 0.5% and with a Schrödinger–Poisson solution within 1%. It also asserts, by counting bonds on a lattice, that a kink pair with all dimers formed is neutral, while a pair with one trench dimer unformed accepts two electrons. An unformed dimer in a straight trench accepts the same two electrons, so the count does not show that kinks cause the acceptor behaviour. Further assertions compare the pressure with an integral of the density, and the Fourier potential of a kink with a numerical solution of its differential equation. The output also gives estimates for changes in doping, temperature, nonparabolicity, partial kink charging and random kink positions. The nonparabolic estimate uses a zero-temperature P/n, so its difference from the 300 K density overstates the effect of nonparabolicity. The estimate at 850 K leaves out the L valleys, which would remove the fall in density it shows.

## Numerical check

```python
"""Charged kink density on n-type GaAs(001)-2x4 for a given band bending.

Result under test: Ns = sqrt(2 eps ND (V - P/n)) / e, for one electron per kink
and no charge on other surface defects.
Ns: surface electrons per area; ND: ionised donor density; V: rise of the
conduction-band edge from bulk to surface (energy); P, n: pressure and density
of the bulk electron gas; eps: permittivity. Dropping P/n gives the depletion
estimate. Internal units are eV and nm. Electron energies are measured from
the Fermi level in the Poisson solutions.
Electron counting is tested separately on a lattice model of the beta2 cell.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical GaAs values and the stated doping and bending
eps_r, mass, lattice, gap = 12.9, 0.067, 0.565, 1.42
donors, bending, temperature = 0.01, 0.7, 300.0   # nm^-3, eV, K
growth_temperature, kane_alpha = 850.0, 0.6        # K, 1/eV
kB = sc.k / sc.e
kT = kB * temperature
coulomb = sc.e / sc.epsilon_0 * 1e9                # e^2/eps0 in eV nm
poisson = coulomb / eps_r
kinetic = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
to_cm2 = 1e14


# ---------- electron counting ----------
def missing_electrons(trench, broken=()):
    """Electrons needed minus electrons supplied, for a periodic trench.

    trench[y] is the x position of the missing Ga atom in row y (x period 4).
    Third-layer As (x, y) lies between Ga sites (x, y) and (x, y+1).
    """
    rows = len(trench)
    ga = {(x, y) for y in range(rows) for x in range(4) if x != trench[y]}
    top = {((trench[y] + s) % 4, y) for y in range(rows) for s in (1, 2)}
    supplied = 3 * len(ga) + 5 * len(top)
    needed = 0
    free_top = {}
    for x, y in top:
        back = sum(((x + s) % 4, y) in ga for s in (0, 1))
        assert back == 2
        needed += 2 * back
        free_top[x, y] = 4 - back
    # Pair top As atoms in rows (0,1), (2,3), ...
    for x, y in top:
        if y % 2 == 0 and (x, y + 1) in top:
            needed += 2
            free_top[x, y] -= 1
            free_top[x, y + 1] -= 1
    free_low = {}
    for x in range(4):
        for y in range(rows):
            up = sum((x, (y + s) % rows) in ga for s in (0, 1))
            supplied += 5 - 2 * 5 / 4       # two bonds go to the bulk
            needed += 2 * up
            free_low[x, y] = 2 - up
    for y in range(0, rows, 2):
        if y not in broken:
            x = trench[y]
            needed += 2
            free_low[x, y] -= 1
            free_low[x, (y - 1) % rows] -= 1
    assert min(free_low.values()) >= 0
    needed += 2 * (sum(free_top.values()) + sum(free_low.values()))
    return needed - supplied


# Shift the top dimers with the trench only between complete dimer pairs
perfect = missing_electrons([0] * 12)
kinked_full = missing_electrons([0] * 6 + [1] * 6)
kinked_open = missing_electrons([0] * 6 + [1] * 6, broken=(4,))
assert abs(perfect) < 1e-12
assert abs(kinked_full) < 1e-12
assert abs(kinked_open / 2 - 1) < 1e-12

# ---------- bulk electron gas ----------
nodes, weights = np.polynomial.legendre.leggauss(240)


def gas(mu, thermal):
    """Density (nm^-3) and pressure (eV nm^-3) of the parabolic band."""
    mu = np.asarray(mu, dtype=float)
    smax = np.sqrt(np.maximum(mu, 0) + 40 * thermal)[..., None]
    s = smax * (nodes + 1) / 2
    w = smax * weights / 2
    fill = expit((mu[..., None] - s**2) / thermal)
    pref = 1 / (np.pi**2 * kinetic**1.5)
    n = pref * np.sum(w * s**2 * fill, axis=-1)
    p = pref * 2 / 3 * np.sum(w * s**4 * fill, axis=-1)
    return n, p


def bulk_mu(thermal, density):
    return brentq(lambda m: float(gas(m, thermal)[0]) - density, -1, 1)


def sheet(v, pressure_energy, density=donors):
    return np.sqrt(2 * density * (v - pressure_energy) / poisson)


mu = bulk_mu(kT, donors)
pressure_energy = float(gas(mu, kT)[1]) / donors
plain = sheet(bending, 0)
corrected = sheet(bending, pressure_energy)
electron_integral = quad(lambda u: float(gas(mu - u, kT)[0]), 0, bending,
                         epsabs=1e-10, limit=200)[0]
assert abs(electron_integral / donors / pressure_energy - 1) < 1e-4

# ---------- self-consistent Poisson solutions in a thick slab ----------
step, thickness = 0.2, 80.0
z = np.arange(step, thickness - step / 2, step)
surface_energy = bending - mu


def semiclassical(u):
    d = 1e-4
    n = gas(-u, kT)[0]
    g = (gas(-u + d, kT)[0] - gas(-u - d, kT)[0]) / (2 * d)
    return n, g


def quantum(u):
    diagonal = 2 * kinetic / step**2 + u
    off = -kinetic / step**2 * np.ones(len(u) - 1)
    e, psi = eigh_tridiagonal(diagonal, off, select='v',
                              select_range=(-2.0, 30 * kT))
    prob = psi**2 / step
    dos = 1 / (2 * np.pi * kinetic)
    return (prob @ (dos * kT * np.logaddexp(0, -e / kT)),
            prob @ (dos * expit(-e / kT)))


def solve_poisson(model, u):
    u = u.copy()
    for _ in range(150):
        n, g = model(u)
        padded = np.r_[surface_energy, u, surface_energy]
        curvature = np.diff(padded, 2) / step**2
        bands = np.zeros((3, len(u)))
        bands[0, 1:] = bands[2, :-1] = 1 / step**2
        bands[1] = -2 / step**2 - poisson * g
        change = solve_banded((1, 1), bands,
                              poisson * (donors - n) - curvature)
        u += np.clip(change, -0.1, 0.1)
        if np.max(abs(change)) < 1e-7:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    n = model(u)[0]
    charge = (step * np.sum(donors - n) + step * donors) / 2
    return u, charge, surface_energy - u[len(u) // 2]


width = plain / donors
distance = np.minimum(z, thickness - z)
guess = -mu + bending * np.maximum(0, 1 - distance / width)**2
u_sc, charge_sc, bend_sc = solve_poisson(semiclassical, guess)
u_q, charge_q, bend_q = solve_poisson(quantum, u_sc)
# Tolerances allow for the grid and the finite slab
assert abs(charge_sc / sheet(bend_sc, pressure_energy) - 1) < 0.005
assert abs(charge_q / sheet(bend_q, pressure_energy) - 1) < 0.01
assert abs(bend_q - bending) < 0.01

# ---------- sizes of neglected effects ----------
cold_fermi = kinetic * (3 * np.pi**2 * donors)**(2 / 3)
wavelength = 2 * np.pi / (3 * np.pi**2 * donors)**(1 / 3)


def kane_density(e):
    return (e * (1 + kane_alpha * e) / kinetic)**1.5 / (3 * np.pi**2)


kane_fermi = brentq(lambda e: kane_density(e) - donors, 0, 1)
kane_pressure = quad(kane_density, 0, kane_fermi)[0] / donors
hot = kB * growth_temperature
mu_hot = bulk_mu(hot, donors)
hot_pressure = float(gas(mu_hot, hot)[1]
                     - gas(mu_hot - bending, hot)[1]) / donors
hot_sheet = sheet(bending, hot_pressure)
other_reading = sheet(bending + mu, pressure_energy)
half_mu = bulk_mu(kT, donors / 2)
half_pressure = float(gas(half_mu, kT)[1]) / (donors / 2)
half_doping = sheet(bending, half_pressure, donors / 2)
tunnel_margin = gap - bending


def kink_kernel(k, depth, w):
    """Fourier potential energy of one surface electron, eV nm^2."""
    surface = coulomb / (k * (1 + eps_r / np.tanh(k * w)))
    return surface * np.sinh(k * (w - depth)) / np.sinh(k * w)


w_corr = corrected / donors
depth = w_corr / 2
k_test = 0.3
path = solve_ivp(lambda x, y: [y[1], k_test**2 * y[0]], (w_corr, 0),
                 [0, -1], t_eval=[depth, 0], rtol=1e-9, atol=1e-11)
source = k_test * path.y[0, 1] - eps_r * path.y[1, 1]
assert abs(coulomb * path.y[0, 0] / source
           / kink_kernel(k_test, depth, w_corr) - 1) < 1e-6
variance = quad(lambda k: k * kink_kernel(k, depth, w_corr)**2
                / (2 * np.pi), 1e-8, 15, limit=200)[0]
ripple = np.sqrt(corrected * variance)
mean_mid = poisson * donors * (w_corr - depth)**2 / 2

cell_area = 8 * (lattice / np.sqrt(2))**2
field = corrected * poisson * 10                    # V/nm to MV/cm


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Donor density", donors * 1e21, "cm^-3", ".2e")
show("Band bending", bending, "eV")
show("Temperature", temperature, "K", ".0f")
show("Relative permittivity", eps_r, "(no unit)", ".1f")
show("Electron mass", mass, "free-electron masses")
show("Lattice constant", lattice, "nm")
show("Band gap", gap, "eV", ".2f")
show("Perfect trench: missing electrons", abs(perfect), "electrons", ".0f")
show("Two kinks, all dimers: missing electrons", abs(kinked_full),
     "electrons", ".0f")
show("Two kinks, one dimer open: missing electrons", kinked_open,
     "electrons", ".0f")
show("Plain depletion kink density", plain * to_cm2, "cm^-2", ".3e")
show("Plain depletion width", width, "nm", ".2f")
show("Bulk Fermi level above band edge", mu, "eV")
show("Bulk P/n", pressure_energy, "eV", ".4f")
show("Thermal energy kT", kT, "eV", ".4f")
show("Corrected kink density", corrected * to_cm2, "cm^-2", ".3e")
show("Corrected / plain density", corrected / plain, "(no unit)")
show("Equivalent width Ns/ND", w_corr, "nm", ".2f")
show("Surface field inside GaAs", field, "MV/cm", ".2f")
show("Semiclassical Poisson density", charge_sc * to_cm2, "cm^-2", ".3e")
show("Semiclassical Poisson bending", bend_sc, "eV", ".4f")
show("Schrodinger-Poisson density", charge_q * to_cm2, "cm^-2", ".3e")
show("Schrodinger-Poisson bending", bend_q, "eV", ".4f")
show("Fermi wavelength", wavelength, "nm", ".2f")
show("2x4 cell area", cell_area, "nm^2")
show("Kinks per cell, corrected", corrected * cell_area, "(no unit)")
show("Cells per kink, corrected", 1 / (corrected * cell_area), "cells", ".1f")
show("Mean kink spacing 1/sqrt(Ns)", 1 / np.sqrt(corrected), "nm", ".2f")
show("Zero-temperature Fermi energy", cold_fermi, "eV")
show("Zero-temperature parabolic P/n", 0.4 * cold_fermi, "eV", ".4f")
show("Nonparabolicity parameter", kane_alpha, "1/eV", ".1f")
show("Zero-temperature nonparabolic P/n", kane_pressure, "eV", ".4f")
show("Density with zero-temperature nonparabolic P/n", sheet(bending, kane_pressure) * to_cm2,
     "cm^-2", ".3e")
show("Growth temperature", growth_temperature, "K", ".0f")
show("Density at growth temperature, without L valleys", hot_sheet * to_cm2, "cm^-2", ".3e")
show("Bending if 0.7 eV is surface Fermi depth", bending + mu, "eV")
show("Density for that reading", other_reading * to_cm2, "cm^-2", ".3e")
show("Density at half the net doping", half_doping * to_cm2, "cm^-2", ".3e")
show("Total kinks if half are charged", 2 * corrected * to_cm2,
     "cm^-2", ".3e")
show("Depth for random-kink estimate", depth, "nm", ".2f")
show("Rms energy from random kinks there", ripple, "eV")
show("Truncated-parabola bending there (underestimate)", mean_mid, "eV")
show("Bulk band edge above surface valence edge", tunnel_margin, "eV")
show("Surface Fermi level below band edge", bending - mu, "eV")

assert tunnel_margin > 0
assert 0.8e13 < corrected * to_cm2 < 1.2e13
print("checks complete")
```

Running it gives:

```
Donor density: 1.00e+19 cm^-3
Band bending: 0.700 eV
Temperature: 300 K
Relative permittivity: 12.9 (no unit)
Electron mass: 0.067 free-electron masses
Lattice constant: 0.565 nm
Band gap: 1.42 eV
Perfect trench: missing electrons: 0 electrons
Two kinks, all dimers: missing electrons: 0 electrons
Two kinks, one dimer open: missing electrons: 2 electrons
Plain depletion kink density: 9.990e+12 cm^-2
Plain depletion width: 9.99 nm
Bulk Fermi level above band edge: 0.250 eV
Bulk P/n: 0.1053 eV
Thermal energy kT: 0.0259 eV
Corrected kink density: 9.208e+12 cm^-2
Corrected / plain density: 0.922 (no unit)
Equivalent width Ns/ND: 9.21 nm
Surface field inside GaAs: 1.29 MV/cm
Semiclassical Poisson density: 9.208e+12 cm^-2
Semiclassical Poisson bending: 0.7000 eV
Schrodinger-Poisson density: 9.209e+12 cm^-2
Schrodinger-Poisson bending: 0.6999 eV
Fermi wavelength: 9.43 nm
2x4 cell area: 1.277 nm^2
Kinks per cell, corrected: 0.118 (no unit)
Cells per kink, corrected: 8.5 cells
Mean kink spacing 1/sqrt(Ns): 3.30 nm
Zero-temperature Fermi energy: 0.253 eV
Zero-temperature parabolic P/n: 0.1010 eV
Nonparabolicity parameter: 0.6 1/eV
Zero-temperature nonparabolic P/n: 0.0847 eV
Density with zero-temperature nonparabolic P/n: 9.367e+12 cm^-2
Growth temperature: 850 K
Density at growth temperature, without L valleys: 9.009e+12 cm^-2
Bending if 0.7 eV is surface Fermi depth: 0.950 eV
Density for that reading: 1.098e+13 cm^-2
Density at half the net doping: 6.700e+12 cm^-2
Total kinks if half are charged: 1.842e+13 cm^-2
Depth for random-kink estimate: 4.60 nm
Rms energy from random kinks there: 0.073 eV
Truncated-parabola bending there (underestimate): 0.149 eV
Bulk band edge above surface valence edge: 0.720 eV
Surface Fermi level below band edge: 0.450 eV
checks complete
```
